# Does every ionic impurity lower the resistivity of pure water?

**Question**

We judge the final rinse water for our wafers by its resistivity, which should be near 18.2 MΩ cm at 25 °C. My reasoning has been that ions carry the current, so any ionic impurity adds carriers and must lower the resistivity. A colleague says that this fails for a trace of sodium hydroxide, because hydroxide removes protons, and protons are very mobile. But sodium hydroxide also brings in sodium and hydroxide ions, which conduct too. Is my rule strict? If not, what decides the matter, how large is the effect, and does a reading at the pure-water value show that no sodium is present?

**Answer**

The rule is not strict, and sodium hydroxide is a counterexample near room temperature. Your colleague's reason is incomplete, though. Removing protons raises the resistivity only if their lost conduction outweighs what the new ions bring, so the gains and losses have to be counted.

**What the added base does to the ions**

Take water free of carbon dioxide at a fixed temperature. Let $h$ and $y$ be the concentrations of H⁺ and OH⁻. In pure water both equal $w$, and in equilibrium $hy=w^2$. Now add a fully dissociated base MOH at concentration $c$. Before any reaction, $h=w$ and $y=w+c$. Recombination to water then removes equal amounts of both ions, so their difference stays fixed:

$$y-h=c .$$

This is also the condition of electrical neutrality, since M⁺ has concentration $c$. Inserting $y=h+c$ into $hy=w^2$ gives $h^2+ch-w^2=0$, whose positive root is

$$h=\frac{\sqrt{c^2+4w^2}-c}{2},\qquad y=h+c=\frac{\sqrt{c^2+4w^2}+c}{2}.$$

For $c\ll w$ the root expands as $\sqrt{c^2+4w^2}\approx 2w+c^2/(4w)$, so

$$h\approx w-\frac c2+\frac{c^2}{8w},\qquad y\approx w+\frac c2+\frac{c^2}{8w}.$$

Of each small portion of added hydroxide, half is consumed together with an equal number of protons, and half remains. To first order, the base therefore replaces $c/2$ of protons by $c/2$ of hydroxide and adds $c$ of M⁺.

Your carrier count is correct: the total ion concentration $h+y+c=\sqrt{c^2+4w^2}+c$ does increase. The error lies in treating all carriers as equally effective.

**The condition for a rise**

Let $L_H$, $L_{OH}$ and $L_M$ be the molar conductivities of the three ions, taken as independent of concentration. The conductivity is

$$s=L_Hh+L_{OH}y+L_Mc ,$$

and the resistivity is $\rho=1/s$. With the expansions above and $s_0=(L_H+L_{OH})w$ for pure water,

$$s-s_0\approx\left[L_M+\frac{L_{OH}-L_H}{2}\right]c+\frac{L_H+L_{OH}}{8w}\,c^2 .$$

The first trace raises the resistivity if the bracket is negative:

$$L_H>L_{OH}+2L_M .$$

If the bracket is zero, the positive quadratic term makes the resistivity fall, so the inequality must be strict. It is not enough that protons are more mobile than hydroxide. The cation enters with a factor of two because a whole M⁺ arrives for each half proton lost.

Rough rounded values for water near 25 °C are $L_H=350$, $L_{OH}=200$ and $L_{Na}=50$ S cm²/mol. Then $200+2\times50=300<350$, and the condition holds. The initial slope is

$$\frac{ds}{dc}=50+\frac{200-350}{2}=-25\ \text{S cm}^2/\text{mol}.$$

With the same proton and hydroxide values, a cation with $L_M$ of 75 S cm²/mol or more would give no rise, although its base would suppress protons just as much.

**How far the rise goes**

The slope covers only the first trace. For finite doses, replace $c$ by $y-h$:

$$s=(L_H-L_M)h+(L_{OH}+L_M)y\equiv ah+by .$$

Put $y=wx$, so that $h=w/x$. Pure water has $x=1$, and adding base makes $x>1$. Since $s_0=w(a+b)$,

$$\begin{aligned}
s-s_0&=w\left(\frac ax+bx-a-b\right)\\
&=w\left[b(x-1)-a\,\frac{x-1}{x}\right]\\
&=w(x-1)\left(b-\frac ax\right).
\end{aligned}$$

For $x>1$ the first factor is positive, so the conductivity lies below that of pure water precisely when $x<a/b$. Such a range exists if $a>b$, which is the condition found above. The dose is

$$c=y-h=w\left(x-\frac1x\right),$$

which increases with $x$. The resistivity is therefore above the pure-water value from the first trace up to the return dose, where $x=a/b$:

$$c_{\text{ret}}=w\left(\frac ab-\frac ba\right).$$

The minimum of $s$ follows from

$$\frac{ds}{dx}=w\left(b-\frac{a}{x^2}\right)=0\quad\Rightarrow\quad x=\sqrt{\frac ab}.$$

It is a minimum because the second derivative, $2wa/x^3$, is positive. There $s=2w\sqrt{ab}$, and so

$$c_*=w\left(\sqrt{\frac ab}-\sqrt{\frac ba}\right),\qquad
\frac{\rho_{\max}}{\rho_0}=\frac{a+b}{2\sqrt{ab}} .$$

To see why the rise is small, define $\delta=(a-b)/(a+b)$. Then $4ab=(a+b)^2(1-\delta^2)$, and

$$\frac{\rho_{\max}}{\rho_0}=\frac1{\sqrt{1-\delta^2}}\approx1+\frac{\delta^2}{2}.$$

The rise is of second order in the imbalance between $a$ and $b$. At large doses, $c\gg w$, protons are negligible and $y\approx c$. Then $s\approx(L_{OH}+L_M)c$, and the resistivity falls with dose as your rule says.

**Numbers for sodium hydroxide**

Here $a=350-50=300$ and $b=200+50=250$ S cm²/mol. I take $w=100$ nmol/L. Since 1 nmol/L is $10^{-12}$ mol/cm³,

$$s_0=550\times100\times10^{-12}=5.50\times10^{-8}\ \text{S/cm},$$

which gives $\rho_0=18.18$ MΩ cm. At the maximum, $x=\sqrt{1.2}$, so $y=109.54$ and $h=91.29$ nmol/L. The dose is their difference, rounded from the unrounded values to 18.26 nmol/L. This is 0.42 µg/L of sodium, or 0.73 µg/L of NaOH, and the pH is 7.04.

| NaOH (nmol/L) | Resistivity (MΩ cm) | Change from pure water |
|---:|---:|---:|
| 5.00 | 18.218 | +0.20 % |
| 18.26 | 18.257 | +0.42 % |
| 36.67 | 18.182 | 0 |
| 50.00 | 18.037 | −0.80 % |
| 100.00 | 16.951 | −6.77 % |

The ion contributions at the maximum show the competition. Relative to the conductivity of pure water, the loss of protons contributes −5.54 %, the extra hydroxide +3.47 % and the sodium +1.66 %. The sum is about −0.41 % in conductivity, hence +0.42 % in resistivity. A small difference of larger terms is sensitive to its inputs: shifting all three molar conductivities by 2 % in the least or most favourable directions changes the maximum rise to 0.23 % or 0.66 %. The sign survives these shifts. They are a deliberately wide test: common tabulated values at 25 °C agree more closely than 2 % and give a rise of about 0.41 to 0.45 %, so the second digit is uncertain.

**Why the rule works for salts and acids**

A neutral salt MA, made of ions that do not react with water, leaves $h=y=w$. Its effect is $s-s_0=(L_M+L_A)c>0$, so the resistivity falls at every dose within this model.

A strong acid HA reverses the exchange: $c/2$ of hydroxide is replaced by $c/2$ of protons, and $c$ of A⁻ is added. The initial slope is

$$\frac{ds}{dc}=L_A+\frac{L_H-L_{OH}}2 ,$$

which is positive because $L_H>L_{OH}$. For a model anion with $L_A=75$ S cm²/mol, the slopes are 125 for the sodium salt and 150 S cm²/mol for the acid, against −25 for sodium hydroxide. Of these three impurities, only the base exchanges the best carrier for poorer ones. The comparison holds for water that is pure at the start. In water already made basic enough, above about 130 nmol/L of sodium hydroxide for this model anion, a first trace of strong acid can also raise the resistivity, because it replaces hydroxide with a slower anion.

**What this means for a real rinse**

The model's 18.18 MΩ cm is close to the familiar value for ultrapure water at 25 °C. Two assumptions of the model are easily broken in a real rinse, the absence of carbon dioxide and a fixed temperature:

- **Carbon dioxide.** In an equilibrium estimate with rough constants, 2.3 nmol/L of carbon dioxide in total (mostly present as bicarbonate), about 0.1 µg/L, lowers the resistivity of pure water by as much as the best dose of sodium hydroxide raises it. Water saturated with air, with about 14 µmol/L of free carbon dioxide, comes out near 1.0 MΩ cm.
- **Temperature.** With rough coefficients, the resistivity of pure water changes by −5.3 % per kelvin. In a reading not corrected to 25 °C, cooling by only 0.08 K imitates the whole maximum rise; in a corrected reading, an error of that size in the measured temperature has a similar effect.

Carbon dioxide can hide the effect in a comparison of different waters, but it does not remove it when its total amount is held fixed. With 10 nmol/L in total, the water starts at 17.85 MΩ cm, and sodium hydroxide can then raise the resistivity by 0.82 % relative to that start. The reason can be seen by treating the bicarbonate concentration $B$ as constant for a small dose. Neutrality, $h+c=y+B$, with $y=w^2/h$, gives

$$dh\left(1+\frac{w^2}{h^2}\right)=-dc\quad\Rightarrow\quad\frac{dh}{dc}=-\frac{h}{h+y}.$$

Slightly acidic water has $h>y$, so more than half a proton is lost per added base unit, and less than half a hydroxide is gained. Constant $B$ is a good approximation only for such traces: at 10 nmol/L it gives $dh/dc=-0.520$ against $-0.516$ in full equilibrium. With much more carbon dioxide, further dissociation replaces part of the lost protons and the formula overstates the loss.

Interactions between ions matter much less here. A limiting-law estimate changes the rise at the best dose only from 0.416 % to 0.415 %.

Do not carry the result over to hot rinses. The mobilities of sodium and hydroxide grow faster with temperature, in relative terms, than that of the proton, which works against the condition. A linear extrapolation with rough coefficients puts the change of sign near 81 °C. Shifting those coefficients by 10 % moves it to about 50 °C in the unfavourable direction and removes it in the favourable one. These figures depend on the linear form, which is poor over such a range: the same unshifted coefficients applied exponentially give about 54 °C. Tabulated conductivities, in which the proton's value grows less than linearly and sodium's more than linearly, place the change of sign at roughly 55 to 60 °C. Above that range, expect sodium hydroxide to lower the resistivity from the first trace.

As for your last question, a reading at the pure-water value does not show that sodium is absent. In the model at 25 °C, water with 36.67 nmol/L of sodium hydroxide, or 0.84 µg/L of sodium, has the same resistivity as pure water. Resistivity measures the summed conduction of all ions, so the reading gives only an upper bound. In this model the bound is 0.84 µg/L of sodium for an exact reading and about 1.05 µg/L if the conductivity may be 0.5 % above the pure-water value; adding the model anion or carbon dioxide does not raise it. To exclude sodium below that level, you need a measurement of sodium itself. The numerical output below gives the remaining values.

## Values computed for the example and the checks

```
Inputs (rough): L_H, L_OH, L_Na = 350.0 200.0 50.0 S cm2/mol
w = 100 nmol/L; temperature = 298.15 K
a = 300, b = 250 S cm2/mol
Proton loss per added NaOH, small dose: 0.4999
Hydroxide gain per added NaOH, small dose: 0.5001
Initial slope ds/dc: formula -25.00, numerical -24.99 S cm2/mol
Largest cation L_M that still gives a rise: 75.0 S cm2/mol
Model anion L_A = 75 S cm2/mol
Initial slope, salt: 125.0; strong acid: 150.0 S cm2/mol
Pure water: conductivity 0.05500 uS/cm, resistivity 18.1818 Mohm cm
NaOH dose (nmol/L), resistivity (Mohm cm), change (%):
     5.00   18.2175   +0.1964
    10.00   18.2419   +0.3307
    18.26   18.2574   +0.4158
    30.00   18.2265   +0.2455
    36.67   18.1818   +0.0000
    50.00   18.0366   -0.7985
   100.00   16.9515   -6.7668
Best dose: 18.26 nmol/L = 0.420 ug/L Na = 0.730 ug/L NaOH
At best dose: H+ 91.29, OH- 109.54 nmol/L, pH 7.040
Maximum resistivity 18.2574 Mohm cm, rise 0.0756 Mohm cm = 0.416 %
Conductivity change by ion: H+ -5.545 %, OH- +3.471 %, Na+ +1.660 %
Return dose: 36.67 nmol/L = 0.843 ug/L Na
Maximum rise with 2 % input shifts: 0.23 to 0.66 %
Debye length in pure water: 959 nm
Rise at best dose with ion-ion interactions: 0.4149 % (ideal 0.4158 %)
CO2 giving an equal resistivity drop: 2.32 nmol/L = 0.102 ug/L
Air-saturated water (free CO2 14 umol/L): 1.01 Mohm cm
With 10 nmol/L total CO2: start 17.851 Mohm cm, maximum NaOH rise 0.824 %
Inputs (rough): ionization enthalpy 56 kJ/mol;
  mobility coefficients H+, OH-, Na+ (%/K): 1.4, 1.8, 2.2
Temperature coefficient of resistivity: -5.33 %/K
Cooling that mimics the maximum rise: 0.078 K
Sign change of initial effect, linear extrapolation: 81 C
  coefficients shifted 10 % unfavourably: 50 C
  shifted 10 % favourably, no sign change on heating: True
```
